Survival of a dissociating anion and the effect of a stretched bond

**1. Constant force and constant width**

A diatomic molecule captures a slow electron and becomes a temporary anion. Its nuclei repel each other and move apart. Until the bond reaches a length Rc, the anion can expel the electron; beyond Rc it cannot. Dissociative attachment is a race between separation and electron loss.

Let the repulsive force F and the loss rate Γ/ħ both be constant up to Rc. The energy Γ is the resonance width, and ħ/Γ is the mean lifetime. If the nuclei, of reduced mass μ, start at rest at bond length R₀, they must cover L = Rc − R₀. From L = Ft²/(2μ), this takes

t = √(2μL/F).  (1)

Loss at a constant rate leaves the fraction

S = exp(−Γt/ħ) = exp[−(Γ/ħ)√(2μL/F)].  (2)

Stretching the bond before capture shortens L and raises S.

Two things change in a molecule. The width usually shrinks as the bond lengthens, which favours the stretched start. The force also weakens, so a stretched start is slower, which opposes it. The outcome therefore needs a condition.

**2. From a local width to a survival factor**

Let V(R) be the potential energy of the anion with its nuclei held at R, and U(R) that of the neutral molecule. Their difference

ε(R) = V(R) − U(R)  (3)

is the energy available to the outgoing electron if the nuclei do not move during emission. It vanishes at Rc, where the curves cross. We assume one anion state, no recapture of the electron, and a width that depends on R alone, with Γ = 0 beyond Rc. The electronic charge enters only through V, U and Γ, so it does not appear explicitly below.

With fixed nuclei the anion's probability decays as exp(−Γt/ħ), and its amplitude as exp(−Γt/2ħ). A term −iΓ/2 in the energy produces this decay. For nuclei without rotation, the radial wave function ψ(R,t) therefore obeys

iħ ∂ψ/∂t = −(ħ²/2μ) ∂²ψ/∂R² + [V(R) − iΓ(R)/2] ψ.  (4)

Multiply (4) by ψ* and subtract the complex conjugate of the result. The real potential cancels. The two width terms add, giving −iΓ|ψ|². Division by iħ gives

∂ρ/∂t + ∂j/∂R = −Γρ/ħ,  (5)

with density ρ = |ψ|² and flux j = (ħ/μ) Im(ψ* ∂ψ/∂R).

For a packet, integrate (5) over R. The flux vanishes at both ends, so the norm N = ∫ρ dR obeys

dN/dt = −(1/ħ) ∫ Γ(R) ρ(R,t) dR.  (6)

If the packet is narrow compared with the distance over which Γ changes, Γ may be evaluated at the packet's centre R(t). If that centre also moves classically, which requires that uneven loss across the packet does not shift it, then

dN/dt = −Γ(R(t)) N/ħ,  v = dR/dt = √(2[E − V(R)]/μ).  (7)

Here E is the total nuclear energy on the anion curve. Dividing by N, integrating, and replacing dt by dR/v for outward motion gives

S = e^(−K),  K = ∫[R₀→Rc] Γ(R) dR / (ħ v(R)).  (8)

This is the survival factor. Each length dR contributes the time spent there, dR/v, divided by the local lifetime ħ/Γ.

A steady outward wave gives the same law and shows when it is reliable. Let T = E − V be the kinetic energy. The local wave number is

κ = √(2μ(T + iΓ/2))/ħ.  (9)

For Γ small compared with T, √(1 + z) ≈ 1 + z/2 with z = iΓ/(2T). Since √(2μT) = μv and T = μv²/2,

κ ≈ (μv/ħ)[1 + iΓ/(4T)] = μv/ħ + iΓ/(2ħv).  (10)

If κ changes little over one reduced wavelength, ∂ψ/∂R ≈ iκψ, and the flux is j ≈ (ħ/μ)(Re κ)ρ ≈ vρ. In a steady state (5) becomes

dj/dR = −Γj/(ħv),  (11)

whose integral is again (8). The argument needs a small Γ/T and a short wavelength. It fails at a turning point, where T = 0. There the packet argument (6)–(7) is the relevant one, and its weak points are the packet's finite width and its spread in velocity.

**3. Starting from rest**

Vertical capture leaves the nuclear positions and velocities unchanged. Nuclei at rest at R₀ therefore start on the anion curve with E = V(R₀). Write F(R) = −dV/dR > 0. Close to the start,

V(R₀) − V(R) ≈ F(R₀)(R − R₀),  v ≈ √(2F(R₀)(R − R₀)/μ).  (12)

The integrand of (8) grows as (R − R₀)^(−1/2), whose integral is finite. The substitution R = R₀ + s², dR = 2s ds, removes the growth, because v is proportional to s near the start. The nuclei linger at R₀ for a finite time, but they do so where the width is often largest.

**4. When does stretching help?**

Consider first starts that share one total energy E and move outward. Then v(R) is the same function for all of them, and R₀ appears only as the lower limit of (8):

(dK/dR₀) at fixed E = −Γ(R₀)/(ħ v(R₀)) < 0,  (13)

wherever Γ(R₀) > 0 and v(R₀) > 0. The stretched start skips part of the lossy path and loses nothing in exchange. Holding E fixed does, however, require the stretched molecule to begin with kinetic energy.

For release from rest, E changes with R₀. Use the energy drop as the variable:

u = V(R₀) − V(R),  du = F(R) dR,  v = √(2u/μ).  (14)

With g(R) = Γ(R)/F(R), equation (8) becomes

K = (1/ħ)√(μ/2) ∫[0→u_c] g(R) u^(−1/2) du,  u_c = V(R₀) − V(Rc).  (15)

The speed factor u^(−1/2) no longer depends on the start. The dependence on R₀ sits in the upper limit and in the position R at which a given drop u is reached. Differentiating V(R) = V(R₀) − u at fixed u gives

F(R) ∂R/∂R₀ = F(R₀),  so  ∂R/∂R₀ = F(R₀)/F(R).  (16)

The upper limit changes at the rate du_c/dR₀ = −F(R₀). Hence

dK/dR₀ = (1/ħ)√(μ/2) { ∫[0→u_c] g′(R) [F(R₀)/F(R)] u^(−1/2) du − F(R₀) g(Rc) u_c^(−1/2) }.  (17)

Returning to R with du = F dR cancels F(R) in the integral:

dK/dR₀ = (F(R₀)/ħ)√(μ/2) { ∫[R₀→Rc] g′(R) dR/√(V(R₀) − V(R)) − g(Rc)/√(V(R₀) − V(Rc)) }.  (18)

The second term is never positive. The first is not positive if g′ ≤ 0 along the path. Therefore, for release from rest,

if Γ/F does not increase with R, stretching does not lower S.  (19)

The increase of S is strict if g falls somewhere on the path or is nonzero at its end. The ratio Γ/F measures loss per unit of potential energy released, apart from the common speed factor. Condition (19) is sufficient but not necessary, since the end term can outweigh a positive integral.

**5. A case in which stretching hurts**

Take a constant width and an exponential repulsion

V(R) = V∞ + W(R),  W(R) = B exp[−b(R − Re)],  (20)

where Re is the equilibrium bond length of the neutral. Now F = bW, so g = Γ/(bW) increases with R and (19) does not apply. Let the width end at some chosen R_f, at a distance L = R_f − R₀ from the start, and let W₀ = W(R₀). Define q = √(1 − W/W₀), so that W = W₀(1 − q²). From dW = −2W₀q dq and dW = −bW dR,

dR = 2q dq/[b(1 − q²)],  v = √(2W₀/μ) q.  (21)

The factor q cancels in dR/v, and the travel time is

t = (2/b)√(μ/(2W₀)) ∫[0→q_f] dq/(1 − q²) = (2/b)√(μ/(2W₀)) artanh q_f,  (22)

with q_f = √(1 − e^(−bL)). The loss exponent is K = Γt/ħ.

For a short path, bL ≪ 1, artanh q_f ≈ √(bL), and (22) becomes t ≈ √(2μL/(bW₀)) = √(2μL/F(R₀)). This is (1), and stretching helps as L goes to zero even though (19) is violated.

For a long path, write artanh q = ½ ln[(1 + q)²/(1 − q²)]. With q_f close to 1 and 1 − q_f² = e^(−bL), this is approximately bL/2 + ln 2, so

t ≈ √(μ/(2W₀)) [L + (2 ln 2)/b].  (23)

The nuclei travel most of the way near their final speed √(2W₀/μ). A stretched start has a smaller W₀ and a lower final speed. Since W₀ falls as e^(−bR₀) and L falls one for one with R₀,

d(ln t)/dR₀ ≈ b/2 − 1/[L + (2 ln 2)/b],  (24)

which is positive for bL ≫ 1. Slowness then costs more than the shorter path saves.

A moderate path can already show this. Take b = 20 /nm, R_f = 0.300 nm, and starts at 0.200 and 0.220 nm, so that bL is 2.0 and 1.6. The quantity W₀^(−1/2) is multiplied by e^(0.2) = 1.221. The artanh falls from 1.657 to 1.438, a factor of 0.868. The loss exponent is therefore multiplied by 1.221 × 0.868 = 1.06. With B = 3.6 eV, μ = 17.5 u and Γ = 0.05 eV, K goes from 1.998 to 2.118, and S drops from 0.136 to 0.120.

**6. A model molecule**

For a width that closes at the crossing, take a neutral Morse curve and an anion curve of the form (20):

U(R) = D(1 − y)²,  V(R) = V∞ + By,  y = exp[−b(R − Re)].  (25)

The same decay constant serves both curves. The parameters are D = 2.5 eV, V∞ = −1.1 eV, B = 3.6 eV, b = 20 /nm, Re = 0.200 nm and μ = 17.5 u.

The width needs a law. Suppose the electron leaves a neutral target in one partial wave l. Near the molecule, a radial wave of wave number k, normalized in a large sphere, is proportional to k^(l+1) at small k. Its square is multiplied by the number of states per unit energy, proportional to dk/dε, hence to 1/k. The emission rate then scales as k^(2l+1), or ε^(l+1/2). We take l = 2 and extend this threshold law over the whole gap as a model assumption:

Γ(R) = Γe [ε(R)/ε(Re)]^(5/2),  Γe = 0.30 eV.  (26)

In eV, the gap is

ε = −1.1 + 3.6y − 2.5(1 − y)² = −3.6 + 8.6y − 2.5y².  (27)

It vanishes at y = [8.6 − √(8.6² − 4 × 2.5 × 3.6)]/5 = 0.488, so Rc = 0.200 + ln(1/0.488)/20 = 0.236 nm.

Condition (19) can be checked by hand. Because F′ = −bF, g′ = (Γ′ + bΓ)/F, and we need −Γ′/Γ ≥ b. From (26) and dy/dR = −by,

−Γ′/Γ = (5/2) b y(8.6 − 5y)/ε.  (28)

Between Re and Rc, ε is positive, so the requirement is 21.5y − 12.5y² ≥ −3.6 + 8.6y − 2.5y², or

3.6 + y(12.9 − 10y) ≥ 0.  (29)

This holds for 0 < y ≤ 1. Stretching from Re towards Rc therefore raises S throughout this model.

Compare release from rest at 0.200 and 0.210 nm, with both curves and the width law held fixed. The electron energy for vertical capture is not held fixed: it equals the gap, 2.50 eV at the first start and 1.77 eV at the second. The initial width falls from 0.30 eV to 0.30 × (1.765/2.500)^(5/2) = 0.126 eV. The initial force falls from bB = 72 eV/nm to 72e^(−0.2) = 59 eV/nm.

Equation (8) gives

R₀ = 0.200 nm: K = 3.00, S = 0.050;
R₀ = 0.210 nm: K = 1.17, S = 0.31.  (30)

A stretch of 0.010 nm raises survival by a factor e^(3.002−1.166) = 6.3. The travel times to Rc are 14.3 and 13.2 fs, a reduction of only 8 %. The time-averaged width Kħ/t falls much more, from 3.002 × 0.658/14.27 = 0.138 eV to 1.166 × 0.658/13.17 = 0.058 eV. In this example, the stretched anion survives mainly because it avoids the region of large width.

The path can also be divided at 0.210 nm. For the unstretched start,

K = 2.581 (inner part) + 0.421 (outer part) = 3.002.  (31)

Stretching removes the inner part. The outer part is now crossed from rest, and its contribution rises from 0.421 to 1.166. The penalty for slowness is 0.745, and the net change is −2.581 + 0.745 = −1.836. Had the total energy been kept at V(Re), as in (13), there would be no penalty and S would be e^(−0.421) = 0.66.

Vibration supplies stretched bonds. At the outer turning point of a level with energy E_v, U = E_v, so y = 1 − √(E_v/D) and

R_v = Re − (1/b) ln[1 − √(E_v/D)].  (32)

The Morse levels are E_v = ħω(v + ½) − [ħω(v + ½)]²/(4D), where v is now the vibrational quantum number and ħω = ħb√(2D/μ) = 0.069 eV. For v = 0, 1, 2 and 3 the turning points are 0.206, 0.211, 0.215 and 0.218 nm, and the survival fractions for release there are 0.18, 0.37, 0.55 and 0.70. These belong to capture at the turning point, not to an average over the vibration. A molecule captured while its bond is contracting first moves inward and needs the time integral in (7) over both legs of its path.

**7. How far the classical factor can be trusted**

The steady-flux form was tested at a fixed energy 0.5 eV above V(Re). Numerical solution of the wave equation with the complex potential gives K = 1.402 between Re and Rc; equation (8) gives 1.418, which is 1.2 % higher relative to the wave result. Here Γ/(2T) is 0.3 at the start, so the expansion in (10) is being used at a moderately small value.

For release from rest, the larger omission is zero-point motion. In the harmonic approximation, the position spread of the ground state is σ = √(ħ/(2μω)) = 0.0042 nm. At Re the slope dK/dR₀ is −234 /nm, so one σ changes K by about 0.97. Averaging e^(−K) over a Gaussian spread in position, with K taken as linear, multiplies S by exp(0.97²/2) ≈ 1.6: the gain from longer bonds exceeds the loss from shorter ones.

Quantum packets with this spread, centred at 0.200 and 0.210 nm, give S = 0.071 and 0.328. The first is about 1.4 times the single-trajectory value. The linear estimate leaves out the curvature of K and the spread in velocity; their separate effects were not computed. Classical trajectories averaged over the same initial positions and velocities agree with the packets to within about 0.1 %. For these Gaussian packets, the error of the single trajectory thus comes almost wholly from ignoring the initial spread in position and velocity. The gain from stretching falls from 6.3 to 4.6.

At a vibrational temperature of 500 K the wider initial distribution gives 0.081 and 0.335, a gain of 4.1. These averages use harmonic spreads and displace the whole distribution for the stretched case. They leave out the asymmetry of the Morse well, which favours longer bonds and would raise S further. Like the packets above, they also treat capture as equally likely at every bond length. If capture is likelier where the width is larger, shorter bonds gain weight and S is lower.

The result is also sensitive to the width. Since K is proportional to Γe, a change of ±20 % moves the single-trajectory S between 0.027 and 0.091 at 0.200 nm, and between 0.25 and 0.39 at 0.210 nm. Replacing l = 2 by l = 1, with Γe unchanged, gives 0.026 and 0.135. The width then closes more slowly, and the stretched start suffers more from it.

A local width also presumes that the gap changes little during the time ħ/ε. This becomes doubtful when ħ|dε/dt| > ε², which happens beyond about 0.229 nm for the first start and 0.230 nm for the second. Those regions supply less than 0.2 % of K in either case. This estimate covers failure near the crossing, not every way in which emission can depend on nuclear motion.

Rotation adds a centrifugal force 2E_rot/R, where E_rot is the rotational energy. For E_rot = kT at 500 K, this is 2 × 0.043/0.200 = 0.43 eV/nm, or 0.6 % of the anion's repulsive force at Re. The same force also stretches the neutral bond before capture. Against the Morse stiffness 2Db² = 2000 eV/nm², the stretch is 0.0002 nm, which lowers K by about 0.05 and raises S by about 5 %. This is the larger of the two effects.

**8. Relation to an etching plasma**

The bond length, the well depth and the 3.6 eV drop from the neutral to the anion dissociation limit are roughly those of chlorine, a common etch gas. The anion slope and the width are round choices for a resonance at a few eV, so the survival fractions are not predictions for chlorine. A real molecule can have several anion states within reach of plasma electrons, and its vibrational temperature can differ from the gas temperature. The first effect is not sized here, but it matters for chlorine. The lowest anion curve of chlorine crosses the neutral one near Re, so an anion formed in that state has little or no lossy path to cross. The model stands for a higher resonance, not for that state. For the second effect, if capture is equally likely at every bond length, the initial spread alone moves the unstretched S from 0.050 for a single trajectory to 0.071 for a harmonic ground state and 0.081 for harmonic vibration at 500 K.

S counts survivors among anions already formed. The production rate of negative ions also depends on the capture probability and on how many electrons have the required energy, and both change when the bond is stretched. If the nuclei are nearly at rest at capture and Γ/F decreases with R, vibrational heating that shifts captures towards longer bonds therefore raises the surviving fraction per capture. Nuclei that are moving at capture need the time integral in (7). Whether vibrational heating raises the total production of negative ions cannot be decided from S alone. The full set of values is in the numerical output below.

Computed results

```
reduced mass 17.5 u; neutral: Re 0.200 nm, depth 2.5 eV, a 20.0 /nm
anion: limit -1.1 eV, height 3.6 eV, decay 20.0 /nm
width at Re 0.3 eV, l = 2; hbar 0.65821 eV fs
vibrational quantum 0.0691 eV; zero-point sigma 0.00416 nm
crossing Rc 0.2359 nm, energy there 0.656 eV
unstretched R0 0.200 nm: gap 2.500 eV, width 0.3000 eV, force 72.0 eV/nm
  lifetime hbar/width 2.19 fs, time to Rc 14.27 fs, K 3.002, S 0.0497
stretched R0 0.210 nm: gap 1.765 eV, width 0.1257 eV, force 58.9 eV/nm
  lifetime hbar/width 5.24 fs, time to Rc 13.17 fs, K 1.166, S 0.3115
survival gain stretched/unstretched: 6.27
K inner stretch removed 2.581; outer stretch, fast 0.421, slow 1.166
slowness penalty in K 0.745
S at 0.210 nm if total energy is kept 0.6563
dK/dR0 at Re -234.3 /nm
stretch 0.000 nm: S 0.0497
stretch 0.005 nm: S 0.1413
stretch 0.010 nm: S 0.3115
stretch 0.015 nm: S 0.5406
stretch 0.020 nm: S 0.7634
level v=0: energy 0.0344 eV, outer turning point 0.2062 nm, S 0.1761
level v=1: energy 0.1026 eV, outer turning point 0.2113 nm, S 0.3683
level v=2: energy 0.1698 eV, outer turning point 0.2151 nm, S 0.5452
level v=3: energy 0.2361 eV, outer turning point 0.2184 nm, S 0.6954
fixed energy, start kinetic 0.5 eV: K wave 1.4015, K formula 1.4179
constant width 0.05 eV to 0.300 nm (counterexample):
  R0 0.200 nm: K 1.9983, S 0.1356
  R0 0.220 nm: K 2.1181, S 0.1203
neglected effects (unstretched, stretched):
  S quantum packet 0.0713, 0.3280; gain 4.60
  S classical zero-point average 0.0713, 0.3283
  S average at 500 K 0.0813, 0.3349; gain 4.12
  S with width times 0.8: 0.0905, 0.3934
  S with width times 1.2: 0.0272, 0.2467
  S with l = 1 shape, same width at Re: 0.0263, 0.1350
  unstretched: local picture doubtful beyond 0.2291 nm, share of K 0.08 %
  stretched: local picture doubtful beyond 0.2299 nm, share of K 0.17 %
  centrifugal/anion force at Re, rotational energy kT: 0.0060
  kT at 500 K 0.0431 eV; harmonic population above v=0 0.201
```
